# Why Collisions in a Sound Wave Relax Electrons Toward the Moving Lattice: a numerical check

```python
"""
Result under test: scatterers carried by a lattice of velocity u relax electrons
toward a Fermi distribution centred on u. A target at rest in the laboratory
instead leaves the false total current n*e*u in a uniformly moving crystal.

Symbols: n electron density, m mass, tau relaxation time, vF Fermi velocity,
q wave number, omega angular frequency, kappa = q*vF*tau, Omega = omega*tau,
S = transverse conductivity / static conductivity.
Dimensionless wave tests use velocity u, time tau and field m*u/(e*tau).
Electron charge is -e; waves vary as exp(i*q*x - i*omega*t).
"""
import numpy as np
from scipy import constants as const

# ---- Quantum reflection from a moving barrier (hbar = m = 1) ----
def reflect_from_moving_barrier(momentum, barrier_speed):
    points, length, dt, steps = 2048, 400.0, 0.02, 5000
    x = (np.arange(points) - points // 2) * length / points
    k = 2 * np.pi * np.fft.fftfreq(points, length / points)
    psi = np.exp(-(x + 80.0)**2 / (4 * 15.0**2) + 1j * momentum * x)
    kinetic = np.exp(-0.5j * k**2 * dt)
    for step in range(steps):
        centre = barrier_speed * (step + 0.5) * dt
        half_kick = np.exp(-0.5j * dt * 6.0 * np.exp(-(x - centre)**2 / 2))
        psi = half_kick * np.fft.ifft(kinetic * np.fft.fft(half_kick * psi))
    weight = np.abs(np.fft.fft(psi))**2
    return np.sum(k * weight) / np.sum(weight)

p_in, barrier_u = 2.0, 0.3
p_out = reflect_from_moving_barrier(p_in, barrier_u)
assert abs(p_out - (2 * barrier_u - p_in)) < 2e-3
assert abs(p_out**2 - p_in**2) > 1.0       # laboratory energy is not conserved

# ---- Golden-rule collisions in two dimensions (hbar = m = tau = 1) ----
axis = np.linspace(-1.8, 1.8, 73)
spacing = axis[1] - axis[0]
kx, ky = [a.ravel() for a in np.meshgrid(axis, axis, indexing="ij")]

def fermi_disc(centre):
    energy = 0.5 * ((kx - centre)**2 + ky**2)
    return 1.0 / (np.exp((energy - 0.5) / 0.1) + 1.0)

def collision_matrix(scatterer_speed, width=0.04):
    # A moving potential transfers energy (k' - k).u; the delta is broadened.
    transfer = (0.5 * (kx**2 + ky**2) - kx * scatterer_speed).astype(np.float32)
    rates = np.subtract.outer(transfer, transfer)
    rates /= np.float32(width)
    np.square(rates, out=rates)
    rates *= np.float32(-0.5)
    np.maximum(rates, np.float32(-60), out=rates)
    np.exp(rates, out=rates)
    rates *= np.float32(spacing**2 / (2 * np.pi * width * np.sqrt(2 * np.pi)))
    return rates, rates.sum(axis=1, dtype=np.float64)

def collide(f, matrix, out_rate):
    return (matrix @ f.astype(np.float32)).astype(float) - out_rate * f

def drift_history(f, matrix, out_rate, dt=0.5, steps=12):
    history = [np.sum(kx * f) / np.sum(f)]
    for _ in range(steps):
        a = collide(f, matrix, out_rate)
        b = collide(f + 0.5 * dt * a, matrix, out_rate)
        c = collide(f + 0.5 * dt * b, matrix, out_rate)
        d = collide(f + dt * c, matrix, out_rate)
        f = f + dt * (a + 2 * b + 2 * c + d) / 6
        history.append(np.sum(kx * f) / np.sum(f))
    return np.array(history)

grid_u = 0.15
matrix, out_rate = collision_matrix(grid_u)
null_ratio = (np.linalg.norm(collide(fermi_disc(grid_u), matrix, out_rate))
              / np.linalg.norm(collide(fermi_disc(0.0), matrix, out_rate)))
pickup = drift_history(fermi_disc(0.0), matrix, out_rate) / grid_u
del matrix
matrix, out_rate = collision_matrix(0.0)
decay = drift_history(fermi_disc(grid_u), matrix, out_rate) / grid_u
del matrix
times = 0.5 * np.arange(13)
# Tolerances allow for the finite grid and the broadened energy delta.
assert null_ratio < 0.05
assert np.max(np.abs(pickup - (1 - np.exp(-times)))) < 0.02
assert np.max(np.abs(decay - np.exp(-times))) < 0.02

# ---- Kinetic response to a wave ----
mu, weights = np.polynomial.legendre.leggauss(80)
transverse_weights = 0.75 * weights * (1 - mu**2)

def response(kappa, Omega):
    a = kappa / (1 - 1j * Omega)
    return 1.5 / a**2 * ((1 + a**2) * np.arctan(a) / a - 1) / (1 - 1j * Omega)

def march_drift(kappa, Omega, field, target):
    dt, steps = 0.02, 1500
    y = np.zeros(mu.size, complex)
    def slope(t, value):
        return (-(1 + 1j * kappa * mu) * value
                + (target - field) * np.exp(-1j * Omega * t))
    for step in range(steps):
        t = step * dt
        a = slope(t, y)
        b = slope(t + dt / 2, y + dt * a / 2)
        c = slope(t + dt / 2, y + dt * b / 2)
        d = slope(t + dt, y + dt * c)
        y = y + dt * (a + 2 * b + 2 * c + d) / 6
    return np.sum(transverse_weights * y) * np.exp(1j * Omega * steps * dt)

test_kappa, test_Omega, test_field = 1.5, 0.3, 0.7 - 0.2j
marched = march_drift(test_kappa, test_Omega, test_field, 1)
assert abs(marched - response(test_kappa, test_Omega) * (1 - test_field)) < 1e-6
inertial_current = 1 - march_drift(0.0, test_Omega, 0.0, 1)
assert abs(inertial_current + 1j * test_Omega / (1 - 1j * test_Omega)) < 1e-6
steady_right = 1 - march_drift(0.0, 0.0, 0.0, 1)
steady_wrong = 1 - march_drift(0.0, 0.0, 0.0, 0)
assert abs(steady_right) < 1e-6 and abs(steady_wrong - 1) < 1e-12
open_circuit_drift = march_drift(0.0, 0.0, -1.0, 0)
assert abs(open_circuit_drift - 1) < 1e-6

# Longitudinal continuity requires the target to follow the local density.
half_weights = weights / 2
denominator = 1 - 1j * test_Omega + 1j * test_kappa * mu
source = mu * (1 - test_field)
with_density = np.linalg.solve(np.diag(denominator)
                               - np.outer(np.ones(mu.size), half_weights), source)
without_density = source / denominator
def continuity_error(y):
    stored = test_Omega * np.sum(half_weights * y)
    carried = test_kappa * np.sum(half_weights * mu * y)
    return abs(stored - carried) / (abs(stored) + abs(carried))
good_continuity = continuity_error(with_density)
bad_continuity = continuity_error(without_density)
assert good_continuity < 1e-10 and bad_continuity > 0.05

def collision_heat(kappa, Omega, field, target):
    # Half the mean of |y - target|^2, taken with the transverse weights.
    y = (target - field) / (1 - 1j * Omega + 1j * kappa * mu)
    return 0.5 * np.sum(transverse_weights * np.abs(y - target)**2)

for kappa, Omega in [(0.1, 0.001), (0.8, 0.2), (3.0, 0.5)]:
    S = response(kappa, Omega)
    for target in (0, 1):
        field = target - 1 / S
        field_power = 0.5 * np.real(1 / S - target)
        assert abs(field_power - collision_heat(kappa, Omega, field, target)) < 1e-9
    beta = 0.4
    field = (S - 1) / (S + 1j * beta)
    drift = S * (1 - field)
    assert abs((1 - drift) + 1j * beta * field) < 1e-12
    lost_work = -0.5 * np.real(field + drift - 1)
    assert abs(lost_work - collision_heat(kappa, Omega, field, 1)) < 1e-9

# ---- Shear wave in a cold metal with rough copper-like parameters ----
density, sound_speed, mass_density = 8.5e28, 2300.0, 9000.0
tau, frequency, strain, temperature = 2e-12, 1e7, 1e-6, 10.0
band_mass_ratio = 1.4
e, m, hbar = const.e, const.m_e, const.hbar
kF = (3 * np.pi**2 * density)**(1 / 3)
vF = hbar * kF / m
fermi_energy = 0.5 * m * vF**2
omega = 2 * np.pi * frequency
q = omega / sound_speed
u = sound_speed * strain
mean_free_path = vF * tau
kappa, Omega = q * mean_free_path, omega * tau
sigma = density * e**2 * tau / m
S = response(kappa, Omega)
false_current = density * e * u
drag_field = m * u / (e * tau)
true_field = drag_field * abs(1 - 1 / S)
false_field = drag_field * abs(1 / S)
power_unit = density * m * u**2 / tau
true_power = 0.5 * power_unit * np.real(1 / S - 1)
false_power = 0.5 * power_unit * np.real(1 / S)
energy_flux = 0.5 * mass_density * u**2 * sound_speed
power_ratio = true_power / false_power
assert abs(power_ratio / (kappa**2 / 5) - 1) < 0.01
beta = q**2 / (const.mu_0 * sigma * omega)
screened_field = (S - 1) / (S + 1j * beta)
screened_heat = power_unit * collision_heat(kappa, Omega, screened_field, 1)
screening_change = abs(screened_heat / true_power - 1)
assert screening_change < 0.01

def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())

show("Barrier test: incoming momentum", p_in, "a.u.")
show("Barrier test: barrier speed", barrier_u, "a.u.")
show("Barrier test: reflected momentum", p_out, "a.u.", 5)
show("Collision residual, moving/stationary disc", null_ratio)
show("Moving scatterers: drift/u after 1 tau", pickup[2])
show("Moving scatterers: drift/u after 6 tau", pickup[-1])
show("Resting scatterers: drift/initial after 6 tau", decay[-1])
show("Uniform crystal, stationary target: j/(n e u)", steady_wrong.real)
show("Uniform crystal, moving target: |j|/(n e u)", abs(steady_right), "", 2)
show("Continuity error with local density", good_continuity, "", 2)
show("Continuity error without local density", bad_continuity)
show("Electron density (rough)", density * 1e-6, "cm^-3")
show("Shear sound speed (rough)", sound_speed, "m/s")
show("Mass density (rough)", mass_density * 1e-3, "g/cm^3")
show("Relaxation time (chosen)", tau * 1e12, "ps")
show("Frequency (chosen)", frequency * 1e-6, "MHz")
show("Strain amplitude (chosen)", strain)
show("Fermi energy", fermi_energy / e, "eV")
show("Fermi velocity", vF, "m/s")
show("Mean free path", mean_free_path * 1e6, "um")
show("Wavelength", 2 * np.pi / q * 1e6, "um")
show("Static conductivity", sigma * 1e-2, "S/cm")
show("Lattice velocity amplitude", u * 1e3, "mm/s")
show("ql", kappa)
show("omega tau (lattice acceleration)", Omega)
show("Spurious current amplitude n e u", false_current * 1e-4, "A/cm^2")
show("Uniform-translation spurious field magnitude", drag_field * 1e4, "uV/cm")
show("Same field, converted", drag_field * 1e-10, "V/angstrom")
show("Wave field, stationary target", false_field * 1e4, "uV/cm")
show("Wave field, moving target", true_field * 1e4, "uV/cm")
show("Mean power, stationary target", false_power * 1e-6, "W/cm^3")
show("Mean power, moving target", true_power * 1e-6, "W/cm^3")
show("True/false power", power_ratio)
show("Small-wave-number estimate (ql)^2/5", kappa**2 / 5)
show("Implied energy attenuation, stationary", false_power / energy_flux / 100, "cm^-1")
show("Energy attenuation, moving", true_power / energy_flux / 100, "cm^-1")
show("Incomplete-screening parameter beta", beta)
show("Relative loss change from full screening", screening_change)
show("Temperature of use (chosen)", temperature, "K")
show("Thermal energy / Fermi energy", const.k * temperature / fermi_energy)
show("Band-mass ratio (rough)", band_mass_ratio)
show("Spurious field with band mass", drag_field * band_mass_ratio * 1e4, "uV/cm")
show("Drift / Fermi velocity", u / vF)
show("Quantum recoil q/(2 kF)", q / (2 * kF))
show("Band-strain current / n e u, scale without band-dependent factor", kappa**2)
print("verified")
```

Output:

```
Barrier test: incoming momentum: 2 a.u.
Barrier test: barrier speed: 0.3 a.u.
Barrier test: reflected momentum: -1.4 a.u.
Collision residual, moving/stationary disc: 0.03434
Moving scatterers: drift/u after 1 tau: 0.6317
Moving scatterers: drift/u after 6 tau: 0.9974
Resting scatterers: drift/initial after 6 tau: 0.002494
Uniform crystal, stationary target: j/(n e u): 1
Uniform crystal, moving target: |j|/(n e u): 9.4e-14
Continuity error with local density: 1.1e-16
Continuity error without local density: 0.744
Electron density (rough): 8.5e+22 cm^-3
Shear sound speed (rough): 2300 m/s
Mass density (rough): 9 g/cm^3
Relaxation time (chosen): 2 ps
Frequency (chosen): 10 MHz
Strain amplitude (chosen): 1e-06
Fermi energy: 7.049 eV
Fermi velocity: 1.575e+06 m/s
Mean free path: 3.149 um
Wavelength: 230 um
Static conductivity: 4.79e+07 S/cm
Lattice velocity amplitude: 2.3 mm/s
ql: 0.08604
omega tau (lattice acceleration): 0.0001257
Spurious current amplitude n e u: 3132 A/cm^2
Uniform-translation spurious field magnitude: 65.38 uV/cm
Same field, converted: 6.538e-13 V/angstrom
Wave field, stationary target: 65.48 uV/cm
Wave field, moving target: 0.09698 uV/cm
Mean power, stationary target: 0.1026 W/cm^3
Mean power, moving target: 0.0001513 W/cm^3
True/false power: 0.001476
Small-wave-number estimate (ql)^2/5: 0.00148
Implied energy attenuation, stationary: 18.73 cm^-1
Energy attenuation, moving: 0.02764 cm^-1
Incomplete-screening parameter beta: 0.001973
Relative loss change from full screening: 5.009e-07
Temperature of use (chosen): 10 K
Thermal energy / Fermi energy: 0.0001222
Band-mass ratio (rough): 1.4
Spurious field with band mass: 91.54 uV/cm
Drift / Fermi velocity: 1.461e-09
Quantum recoil q/(2 kF): 1.004e-06
Band-strain current / n e u, scale without band-dependent factor: 0.007402
verified
```
